# Debugging a numerical check: Why temperature compensation does not give a hot bath's 25 °C pH

```python
"""
RESULT UNDER TEST
Automatic temperature compensation (ATC) of a pH meter corrects the electrode
slope only. Its reading is the pH of the bath at the bath temperature T.
For a closed weak-acid buffer the pH at T0 = 25 C is instead
    pH(T0) = pH(T) + dH / (R ln10) * (1/T0 - 1/T).
Symbols: dH = ionization enthalpy of the acid form (J/mol), R = gas constant,
pKa = -log10 of the acid constant, pKw = the same for water,
c_acid and c_base = amounts of acid and base form put in (mol/L).
The bath pH is solved from proton balance, and the electrode voltage from
an ideal proton-transfer model; the derived formulas are compared with these.
"""
import numpy as np
from scipy.constants import R, k, e, N_A, epsilon_0, zero_Celsius
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq

FARADAY = physical_constants["Faraday constant"][0]
LN10 = np.log(10.0)
T0 = zero_Celsius + 25.0
T_HOT = zero_Celsius + 60.0

# Rough typical inputs for ammonium/ammonia and water; model comparison acid
PKA_AMM, DH_AMM = 9.2, 52e3
PKA_CMP, DH_CMP = 7.2, 4e3
PKW, DH_W = 14.0, 56e3
C_ACID, C_BASE = 0.1, 0.1


def pk_from_gibbs(T, pk25, dH, dCp=0.0):
    """pK from Gibbs energy, enthalpy and entropy at temperature T."""
    dS25 = dH / T0 - R * LN10 * pk25
    enthalpy = dH + dCp * (T - T0)
    entropy = dS25 + dCp * np.log(T / T0)
    return (enthalpy - T * entropy) / (R * T * LN10)


def bath_ph(T, c_acid, c_base, pka25, dH):
    """Solve mass action and proton balance, with water ionization."""
    Ka = 10.0 ** (-pk_from_gibbs(T, pka25, dH))
    Kw = 10.0 ** (-pk_from_gibbs(T, PKW, DH_W))

    def imbalance(ph):
        h = 10.0 ** (-ph)
        acid_form = (c_acid + c_base) * h / (h + Ka)
        return acid_form - (c_acid - h + Kw / h)

    return brentq(imbalance, 0.0, 14.0, xtol=1e-13)


def electrode_voltage(ph, T, inner_ph=7.0, offset=0.0):
    """Ideal electrode voltage (V), from a model balance of proton transfer."""
    outside, inside = 10.0 ** (-ph), 10.0 ** (-inner_ph)

    def net_transfer(v):
        x = e * v / (2.0 * k * T)
        return outside * np.exp(-x) - inside * np.exp(x)

    return offset + brentq(net_transfer, -1.0, 1.0, xtol=1e-14, maxiter=500)


# Two-point calibration at 25 C, as a user would perform it
v4, v10 = electrode_voltage(4.0, T0), electrode_voltage(10.0, T0)
slope25 = (v4 - v10) / 6.0
zero_ph = 4.0 + v4 / slope25


def meter_reading(voltage, T_setting):
    """Meter scales its calibrated slope with the temperature setting."""
    return zero_ph - voltage / (slope25 * T_setting / T0)


def shift_to_25(T, dH):
    """Derived chemical shift pH(T0) - pH(T)."""
    return dH / (R * LN10) * (1.0 / T0 - 1.0 / T)


# Electrode and chemical formulas over a range of temperatures and enthalpies
for celsius in (10.0, 40.0, 60.0, 80.0):
    T = zero_Celsius + celsius
    for dH in (-20e3, 0.0, 20e3, DH_AMM):
        ph_t = bath_ph(T, C_ACID, C_BASE, PKA_AMM, dH)
        ph_25 = bath_ph(T0, C_ACID, C_BASE, PKA_AMM, dH)
        v = electrode_voltage(ph_t, T)
        assert abs(v - R * T * LN10 / FARADAY * (7.0 - ph_t)) < 1e-9
        assert abs(meter_reading(v, T) - ph_t) < 1e-7
        off_formula = 7.0 + T / T0 * (ph_t - 7.0)
        assert abs(meter_reading(v, T0) - off_formula) < 1e-7
        # Tolerance allows for OH- being small but not zero beside the buffer;
        # it is largest in the hot bath whose pH stays high.
        assert abs(ph_t + shift_to_25(T, dH) - ph_25) < 5e-3

# Worked bath
ph_hot = bath_ph(T_HOT, C_ACID, C_BASE, PKA_AMM, DH_AMM)
ph_cold = bath_ph(T0, C_ACID, C_BASE, PKA_AMM, DH_AMM)
v_hot = electrode_voltage(ph_hot, T_HOT)
v_cold = electrode_voltage(ph_cold, T0)
read_on = meter_reading(v_hot, T_HOT)
read_off = meter_reading(v_hot, T0)
electrode_part = (T_HOT / T0 - 1.0) * (ph_hot - 7.0)
chemical_part = -shift_to_25(T_HOT, DH_AMM)
assert abs(read_off - ph_cold - electrode_part - chemical_part) < 1e-3
assert abs(read_on - ph_cold) > 0.5
pka_hot = pk_from_gibbs(T_HOT, PKA_AMM, DH_AMM)
assert abs(ph_hot - pka_hot - np.log10(C_BASE / C_ACID)) < 1e-3

# Local temperature coefficient and the error of using it as a straight line
coefficient = -DH_AMM / (R * LN10 * T0**2)
numeric = (bath_ph(T0 + 0.1, C_ACID, C_BASE, PKA_AMM, DH_AMM)
           - bath_ph(T0 - 0.1, C_ACID, C_BASE, PKA_AMM, DH_AMM)) / 0.2
assert abs(numeric - coefficient) < 1e-5
linear_ph25 = read_on - coefficient * (T_HOT - T0)

# Comparison buffer made up to the same hot pH
total = C_ACID + C_BASE
cmp_base = brentq(lambda cb: bath_ph(T_HOT, total - cb, cb, PKA_CMP, DH_CMP)
                  - ph_hot, 0.01, 0.199, xtol=1e-14)
cmp_hot = bath_ph(T_HOT, total - cmp_base, cmp_base, PKA_CMP, DH_CMP)
cmp_cold = bath_ph(T0, total - cmp_base, cmp_base, PKA_CMP, DH_CMP)
v_cmp = electrode_voltage(cmp_hot, T_HOT)
assert abs(v_cmp - v_hot) < 1e-8
assert abs(cmp_cold - cmp_hot - shift_to_25(T_HOT, DH_CMP)) < 2e-3
assert ph_cold - cmp_cold > 0.5

# Operator wrongly enforces the 25 C set point on the hot reading
dosed_base = brentq(lambda cb: bath_ph(T_HOT, C_ACID, cb, PKA_AMM, DH_AMM)
                    - ph_cold, C_BASE, 5.0)
dosed_cold = bath_ph(T0, C_ACID, dosed_base, PKA_AMM, DH_AMM)
dose_factor = dosed_base / C_BASE
dose_formula = 10.0 ** (ph_cold - ph_hot)
assert abs(dose_factor / dose_formula - 1.0) < 0.01

# Neglected effects, each with a stated trial size
ISO_PH, PROBE_ERROR, LOSS, DCP, DH_ERROR = 6.5, 2.0, 0.05, 50.0, 1e3
iso_offset = -electrode_voltage(7.0, T0, ISO_PH)
v_iso = electrode_voltage(ph_hot, T_HOT, ISO_PH, iso_offset)
iso_error = meter_reading(v_iso, T_HOT) - ph_hot
assert abs(iso_error - (7.0 - ISO_PH) * (1.0 - T0 / T_HOT)) < 1e-7

probe_error = meter_reading(v_hot, T_HOT + PROBE_ERROR) - ph_hot
loss_error = bath_ph(T_HOT, C_ACID, C_BASE * (1.0 - LOSS),
                     PKA_AMM, DH_AMM) - ph_hot
assert abs(loss_error - np.log10(1.0 - LOSS)) < 1e-3

cp_error = pk_from_gibbs(T_HOT, PKA_AMM, DH_AMM, DCP) - pka_hot
cp_formula = -DCP / (R * LN10) * (np.log(T_HOT / T0) + T0 / T_HOT - 1.0)
vant_hoff = quad(lambda T: -(DH_AMM + DCP * (T - T0)) / (R * LN10 * T**2),
                 T0, T_HOT)[0]
assert abs(cp_error - cp_formula) < 1e-10
assert abs(PKA_AMM + vant_hoff - pka_hot - cp_error) < 1e-9
enthalpy_error = -shift_to_25(T_HOT, DH_ERROR)


def minus_log_gamma(T, relative_permittivity, ionic_strength):
    """Extended Debye-Hueckel estimate for a singly charged ion."""
    eps = epsilon_0 * relative_permittivity
    kappa_unit = np.sqrt(2.0 * e**2 * N_A * 1000.0 / (eps * k * T))
    A = e**2 * kappa_unit / (8.0 * np.pi * eps * k * T * LN10)
    root = np.sqrt(ionic_strength)
    return A * root / (1.0 + root)


EPS_COLD, EPS_HOT = 78.0, 67.0  # rough permittivities of water
activity_cold = minus_log_gamma(T0, EPS_COLD, C_ACID)
activity_change = minus_log_gamma(T_HOT, EPS_HOT, C_ACID) - activity_cold
neglected = sum(abs(x) for x in (iso_error, probe_error, loss_error,
                                 cp_error, enthalpy_error, activity_change))
assert neglected < 0.25 * abs(chemical_part)

print(f"Reference and bath temperature: {T0:.2f}, {T_HOT:.2f} K")
print(f"Ammonium pKa at 25 C (rough input): {PKA_AMM:.2f}")
print(f"Ammonium ionization enthalpy (rough): {DH_AMM/1e3:.1f} kJ/mol")
print(f"Water pKw at 25 C (rough input): {PKW:.2f}")
print(f"Water ionization enthalpy (rough): {DH_W/1e3:.1f} kJ/mol")
print(f"Acid form, base form put in: {C_ACID:.3f}, {C_BASE:.3f} mol/L")
print(f"Electrode slope at 25 C: {slope25*1e3:.2f} mV per pH")
print(f"Electrode slope at 60 C: {slope25*T_HOT/T0*1e3:.2f} mV per pH")
print(f"Slope ratio T/T0: {T_HOT/T0:.4f}")
print(f"Ammonium pKa at 60 C: {pka_hot:.3f}")
print(f"Model bath pH at 60 C: {ph_hot:.3f}")
print(f"Model bath pH at 25 C: {ph_cold:.3f}")
print(f"Electrode voltage at 60 C: {v_hot*1e3:.2f} mV")
print(f"Electrode voltage at 25 C: {v_cold*1e3:.2f} mV")
print(f"Hot reading, ATC on: {read_on:.3f} pH")
print(f"Hot reading, ATC off (25 C slope): {read_off:.3f} pH")
print(f"ATC-off reading minus 25 C pH: {read_off-ph_cold:.3f} pH")
print(f"  electrode-slope part: {electrode_part:+.3f} pH")
print(f"  chemical part: {chemical_part:+.3f} pH")
print(f"25 C pH from hot reading and enthalpy: "
      f"{read_on+shift_to_25(T_HOT, DH_AMM):.3f}")
print(f"Temperature coefficient at 25 C: {coefficient:.4f} pH/K")
print(f"25 C pH from straight-line coefficient: {linear_ph25:.3f}")
print(f"Straight-line error: {linear_ph25-ph_cold:+.3f} pH")
print(f"Neutral pH at 60 C (rough model): {pk_from_gibbs(T_HOT, PKW, DH_W)/2:.3f}")
print(f"Comparison acid pKa at 25 C (model): {PKA_CMP:.2f}")
print(f"Comparison acid enthalpy (model): {DH_CMP/1e3:.1f} kJ/mol")
print(f"Comparison acid form put in: {total-cmp_base:.4f} mol/L")
print(f"Comparison base form put in: {cmp_base:.4f} mol/L")
print(f"Comparison bath pH at 60 C: {cmp_hot:.3f}")
print(f"Comparison bath voltage at 60 C: {v_cmp*1e3:.2f} mV")
print(f"Comparison bath pH at 25 C: {cmp_cold:.3f}")
print(f"Difference of the two baths at 25 C: {ph_cold-cmp_cold:.3f} pH")
print(f"Ammonia put in after wrong dosing: {dosed_base:.3f} mol/L")
print(f"Dose factor, solved: {dose_factor:.2f} (ratio)")
print(f"Dose factor, power-of-ten formula: {dose_formula:.2f} (ratio)")
print(f"Wrongly dosed bath pH at 25 C: {dosed_cold:.3f}")
print(f"Isopotential pH {ISO_PH:.1f}, reading error: {iso_error:+.4f} pH")
print(f"Probe {PROBE_ERROR:.1f} K high, reading error: {probe_error:+.4f} pH")
print(f"Ammonia loss {LOSS*100:.0f} %, pH change: {loss_error:+.4f} pH")
print(f"Heat capacity {DCP:.0f} J/(mol K), pKa change: {cp_error:+.4f}")
print(f"Enthalpy +{DH_ERROR/1e3:.0f} kJ/mol, hot pH change: "
      f"{enthalpy_error:+.4f} pH")
print(f"Water permittivity, 25 and 60 C (rough): {EPS_COLD:.0f}, {EPS_HOT:.0f}")
print(f"Ionic activity offset at 25 C: {activity_cold:+.4f} pH")
print(f"Change of that offset by 60 C: {activity_change:+.4f} pH")
print(f"Sum of neglected magnitudes: {neglected:.3f} pH")
print(f"That sum over the chemical shift: "
      f"{100*neglected/abs(chemical_part):.1f} %")
print("verified")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 92, in <module>
    assert abs(ph_t + shift_to_25(T, dH) - ph_25) < 5e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the physics of the test: the simple shift formula leaves out the small conversion of acid form to base form, or the reverse, that water ionization forces on the buffer, and the first program allowed only 0.005 pH for this in every scan case. For a bath at 80 °C with a negative ionization enthalpy, the pH stays high while water ionizes more strongly, so hydroxide is no longer negligible beside 0.1 mol/L of buffer and the simple formula misses by more than that. The scan now tests the formula with its first-order water term, to the tighter tolerance of 1e-5 pH in place of 5e-3, with all cases kept; the simple formula is tested to 1e-3 pH on the worked bath, where its condition holds. The simple formula remains poorer in the hot, high-pH cases, and the program now prints its largest scan error and the case where it occurs.

The change:

```diff
@@ -4,5 +4,7 @@
 slope only. Its reading is the pH of the bath at the bath temperature T.
 For a closed weak-acid buffer the pH at T0 = 25 C is instead
-    pH(T0) = pH(T) + dH / (R ln10) * (1/T0 - 1/T).
+    pH(T0) = pH(T) + dH / (R ln10) * (1/T0 - 1/T),
+provided free H+ and OH- are small beside both buffer forms. A first-order
+water term extends the formula to cases where they are not quite negligible.
 Symbols: dH = ionization enthalpy of the acid form (J/mol), R = gas constant,
 pKa = -log10 of the acid constant, pKw = the same for water,
@@ -73,9 +75,17 @@
 
 def shift_to_25(T, dH):
-    """Derived chemical shift pH(T0) - pH(T)."""
+    """Derived chemical shift pH(T0) - pH(T), water term left out."""
     return dH / (R * LN10) * (1.0 / T0 - 1.0 / T)
 
 
+def water_term(T, ph):
+    """First-order pH change caused by free OH- and H+ in the main buffer."""
+    h = 10.0 ** (-ph)
+    excess_oh = 10.0 ** (-pk_from_gibbs(T, PKW, DH_W)) / h - h
+    return -excess_oh * (1.0 / C_ACID + 1.0 / C_BASE) / LN10
+
+
 # Electrode and chemical formulas over a range of temperatures and enthalpies
+worst_error, worst_celsius, worst_dH = 0.0, 0.0, 0.0
 for celsius in (10.0, 40.0, 60.0, 80.0):
     T = zero_Celsius + celsius
@@ -88,7 +98,10 @@
         off_formula = 7.0 + T / T0 * (ph_t - 7.0)
         assert abs(meter_reading(v, T0) - off_formula) < 1e-7
-        # Tolerance allows for OH- being small but not zero beside the buffer;
-        # it is largest in the hot bath whose pH stays high.
-        assert abs(ph_t + shift_to_25(T, dH) - ph_25) < 5e-3
+        simple_error = ph_t + shift_to_25(T, dH) - ph_25
+        predicted_error = water_term(T, ph_t) - water_term(T0, ph_25)
+        # For equal buffer forms the next term is cubic in excess OH-/buffer
+        assert abs(simple_error - predicted_error) < 1e-5
+        if abs(simple_error) > abs(worst_error):
+            worst_error, worst_celsius, worst_dH = simple_error, celsius, dH
 
 # Worked bath
@@ -101,4 +114,6 @@
 electrode_part = (T_HOT / T0 - 1.0) * (ph_hot - 7.0)
 chemical_part = -shift_to_25(T_HOT, DH_AMM)
+worked_error = ph_hot + shift_to_25(T_HOT, DH_AMM) - ph_cold
+assert abs(worked_error) < 1e-3
 assert abs(read_off - ph_cold - electrode_part - chemical_part) < 1e-3
 assert abs(read_on - ph_cold) > 0.5
@@ -121,4 +136,5 @@
 v_cmp = electrode_voltage(cmp_hot, T_HOT)
 assert abs(v_cmp - v_hot) < 1e-8
+# Tolerance allows for OH- beside the small amount of acid form
 assert abs(cmp_cold - cmp_hot - shift_to_25(T_HOT, DH_CMP)) < 2e-3
 assert ph_cold - cmp_cold > 0.5
@@ -190,4 +206,7 @@
 print(f"25 C pH from hot reading and enthalpy: "
       f"{read_on+shift_to_25(T_HOT, DH_AMM):.3f}")
+print(f"Simple shift formula, error in worked bath: {worked_error:+.6f} pH")
+print(f"Simple shift formula, largest scan error: {worst_error:+.4f} pH")
+print(f"  found at {worst_celsius:.0f} C, enthalpy {worst_dH/1e3:.0f} kJ/mol")
 print(f"Temperature coefficient at 25 C: {coefficient:.4f} pH/K")
 print(f"25 C pH from straight-line coefficient: {linear_ph25:.3f}")
```

After the repair:

```
Reference and bath temperature: 298.15, 333.15 K
Ammonium pKa at 25 C (rough input): 9.20
Ammonium ionization enthalpy (rough): 52.0 kJ/mol
Water pKw at 25 C (rough input): 14.00
Water ionization enthalpy (rough): 56.0 kJ/mol
Acid form, base form put in: 0.100, 0.100 mol/L
Electrode slope at 25 C: 59.16 mV per pH
Electrode slope at 60 C: 66.10 mV per pH
Slope ratio T/T0: 1.1174
Ammonium pKa at 60 C: 8.243
Model bath pH at 60 C: 8.243
Model bath pH at 25 C: 9.200
Electrode voltage at 60 C: -82.15 mV
Electrode voltage at 25 C: -130.14 mV
Hot reading, ATC on: 8.243 pH
Hot reading, ATC off (25 C slope): 8.389 pH
ATC-off reading minus 25 C pH: -0.811 pH
  electrode-slope part: +0.146 pH
  chemical part: -0.957 pH
25 C pH from hot reading and enthalpy: 9.200
Simple shift formula, error in worked bath: -0.000025 pH
Simple shift formula, largest scan error: -0.0156 pH
  found at 80 C, enthalpy -20 kJ/mol
Temperature coefficient at 25 C: -0.0306 pH/K
25 C pH from straight-line coefficient: 9.312
Straight-line error: +0.112 pH
Neutral pH at 60 C (rough model): 6.485
Comparison acid pKa at 25 C (model): 7.20
Comparison acid enthalpy (model): 4.0 kJ/mol
Comparison acid form put in: 0.0142 mol/L
Comparison base form put in: 0.1858 mol/L
Comparison bath pH at 60 C: 8.243
Comparison bath voltage at 60 C: -82.15 mV
Comparison bath pH at 25 C: 8.317
Difference of the two baths at 25 C: 0.883 pH
Ammonia put in after wrong dosing: 0.907 mol/L
Dose factor, solved: 9.07 (ratio)
Dose factor, power-of-ten formula: 9.06 (ratio)
Wrongly dosed bath pH at 25 C: 10.157
Isopotential pH 6.5, reading error: +0.0525 pH
Probe 2.0 K high, reading error: -0.0074 pH
Ammonia loss 5 %, pH change: -0.0223 pH
Heat capacity 50 J/(mol K), pKa change: -0.0155
Enthalpy +1 kJ/mol, hot pH change: -0.0184 pH
Water permittivity, 25 and 60 C (rough): 78, 67
Ionic activity offset at 25 C: +0.1236 pH
Change of that offset by 60 C: +0.0078 pH
Sum of neglected magnitudes: 0.124 pH
That sum over the chemical shift: 13.0 %
verified
```
